Dear colleague,

A cold-worked iron membrane delays hydrogen because its dislocations must be supplied before the exit flux can settle. You can see how that delay depends on charging from a model with one storage layer. It gives both limits of the McNabb-Foster time lag exactly and can be solved with pencil and paper. I set out the full membrane first, so that we have something to compare it with.

THE FULL MEMBRANE

Let x run from the entry face at 0 to the exit face at L. C is the mobile hydrogen per volume of iron, D its lattice diffusivity, N the number of trap sites per volume and θ the filled fraction of them. With capture constant k and release rate p,

  ∂C/∂t + N ∂θ/∂t = D ∂²C/∂x²,
  ∂θ/∂t = kC(1 − θ) − pθ.

The membrane starts empty. From t = 0 the entry face is held at C₀ and the exit face at zero. All coefficients are constant, and each trap holds one hydrogen atom.

Write S = C + Nθ for the total hydrogen. Multiply the first equation by x and integrate by parts across the membrane:

  d/dt ∫ x S dx = D C₀ − L J(L,t),

where J(L,t) is the exit flux. Integrating over time gives the amount Q that has left per area:

  Q(t) = (D C₀/L) t − (1/L) ∫ x S dx.

Once the profile has settled, Q follows a straight line of slope J∞ = D C₀/L. The time lag τ is where that line cuts the time axis:

  τ = (1/(D C₀)) ∫ x S∞ dx.

The lag therefore depends on the steady profile alone, with each atom weighted by its distance from the entry face. In the steady state C∞ = C₀(1 − x/L) and θ∞ = kC∞/(p + kC∞). How fast the traps reach that occupancy does not enter τ.

Define

  a = Nk/p,  b = C₀k/p,  τ₀ = L²/(6D).

Here p/k is the mobile concentration at which half the traps are filled, so b measures the charging on the traps' own scale. With z = 1 − x/L the integral becomes

  τ/τ₀ = 1 + 6a ∫₀¹ (1 − z) z/(1 + bz) dz = 1 + a g(b),

  g(b) = 3/b + 6/b² − 6(1 + b) ln(1 + b)/b³.

This is the general statement. For b → 0, g → 1 and τ = τ₀(1 + a). If you define an effective diffusivity by τ = L²/(6D_eff), that is Oriani's D_eff = D/(1 + a). For b → ∞ at fixed N/C₀, bg → 3 and τ = τ₀(1 + 3N/C₀).

ONE STORAGE LAYER

Now let hydrogen be stored in a single layer at depth X, with the capacity of a thickness W of trapped iron. The rest of the path conducts with diffusivity D but stores nothing. I choose X and W so that the layer has the same x-weighted capacity as the membrane, both for filled traps and for mobile hydrogen:

  W X = ∫ x dx = L²/2,
  W X (1 − X/L) = ∫ x(1 − x/L) dx = L²/6.

Dividing the second by the first gives X = 2L/3, and then W = 3L/4.

Let C₁ be the mobile concentration in the layer. Hydrogen enters through a length 2L/3 and leaves through a length L/3, so

  (3L/4) d(C₁ + Nθ₁)/dt = (3D/(2L))(C₀ − C₁) − (3D/L) C₁.

The steady value is C₁ = C₀/3. Set y = 3C₁/C₀. The exit flux is 3DC₁/L = J∞y, so y is your normalised permeation signal, running from 0 to 1.

For the transient I take the traps to be in local equilibrium, θ₁ = kC₁/(p + kC₁) at each moment. Then d(Nθ₁)/dC₁ = a/(1 + by/3)², and the balance reduces to one equation:

  τ₀ [1 + a/(1 + by/3)²] dy/dt = 1 − y.

Separating the variables and using partial fractions gives the whole rise curve as time against signal:

  t/τ₀ = −ln(1 − y) + a { ln[(1 + by/3)/(1 − y)]/(1 + b/3)²
         + (b/3) y/[(1 + b/3)(1 + by/3)] }.

The lag is the time integral of the missing signal, ∫(1 − y) dt. The differential equation turns it into an integral over y:

  τ₁ = τ₀ ∫₀¹ [1 + a/(1 + by/3)²] dy = τ₀ [1 + a/(1 + b/3)].

So the layer replaces g(b) by g₁(b) = 1/(1 + b/3). For small b this gives 1 + a. For large b it gives 1 + 3N/C₀. Both limits are those of the full membrane, including the factor 3. That factor is the inverse of the steady concentration C₀/3 at depth 2L/3: full traps count by their number N, and they are compared with a mobile content of C₀/3.

WHY THE MEMBRANE IS FASTER IN BETWEEN

With the weight 2x/L², whose integral is 1, the mean of C∞ over the membrane is C₀/3. The layer evaluates the trap occupancy at this mean concentration, while the membrane averages the occupancy itself. Occupancy is a concave function of C, so Jensen's inequality gives g(b) < g₁(b) for every positive b. With traps present, the one-layer lag is an upper bound on the membrane's lag.

The two limiting formulas are upper bounds as well, because z/(1 + bz) is smaller than z and smaller than 1/b. The layer's g₁ lies below both 1 and 3/b, so it is the tighter bound.

NUMBERS FOR A MODEL MEMBRANE

Take a model of cold-worked iron with thickness L = 1 mm and C₀ = 10¹⁷ cm⁻³. The other parameters are assumed: D = 5 × 10⁻⁵ cm²/s, a dislocation density of 10¹¹ cm⁻², 4 trap sites per nm of dislocation line, and half-filling at p/k = 2 × 10¹⁶ cm⁻³. The trap density is the product of dislocation density and sites per length, N = 4.00 × 10¹⁸ cm⁻³. This gives a = 200 and b = 5.00.

The lags are then

  no traps, τ₀:                     33.3 s
  full membrane, τ:                 2190 s
  one layer, τ₁:                    2530 s
  saturation formula:               4030 s
  low-occupancy formula (Oriani):   6700 s

The one-layer lag is 1.16 times that of the membrane. Its rise curve reaches half the final signal at t = 2380 s.

If you read the membrane's lag through τ = L²/(6D_eff), you find D_eff = 7.60 × 10⁻⁷ cm²/s. Oriani's expression D/(1 + a) gives 2.49 × 10⁻⁷ cm²/s for the same traps. The difference comes from partial saturation, with no change in N, k or p.

A SECOND LAYER

The logarithm in g(b) comes from the continuous spread of concentrations across the membrane. A second layer begins to resolve that spread. Put the layers at X = (6 ± √6)L/10 and give them the shares w = 1/2 ± √6/18 of the weighted capacity, so that each has WX = wL²/2. The signs go together. This choice reproduces the membrane's weighted means of 1, x, x² and x³.

Between the layers the steady profile is still linear, and the weighted balance becomes a sum over layers. Adding their contributions gives

  g₂(b) = (1 + 3b/10)/(1 + 4b/5 + b²/10).

The limits are again 1 and 3/b. At small b the membrane has g = 1 − b/2 + 3b²/10 − …, and g₂ agrees through the b² term. One layer starts as 1 − b/3. The trap factors compare as follows:

  b = 0.1:  membrane 0.9528,  two layers 0.9528,  one layer 0.9677
  b = 1:  membrane 0.6822,  two layers 0.6842,  one layer 0.7500
  b = 10:  membrane 0.2017,  two layers 0.2105,  one layer 0.2308
  b = 100:  membrane 0.02780,  two layers 0.02868,  one layer 0.02913

In each row the two-layer value lies between the other two. For the model membrane above, two layers give a lag of 2260 s.

WHAT YOU CAN DO WITH IT

Define the relative excess lag E = τ/τ₀ − 1, which requires L and the lattice diffusivity D. In the one-layer model

  1/E = 1/a + C₀/(3N).

Plot 1/E against C₀ and you get a straight line. Its slope gives the trap density, and its intercept gives a. For the full membrane the plot is curved: the initial slope is 1/(2N), and at strong charging 1/E divided by C₀ tends to 1/(3N).

To see what the straight line costs, take the membrane formula as the source of two readings on the same model iron, one at C₀ = 10¹⁷ cm⁻³ and one at 4 × 10¹⁷ cm⁻³. The lags are 2190 s and 814 s. The more strongly charged membrane has the shorter lag, although its traps hold more hydrogen, because J∞ grows in proportion to C₀ while the trap content is bounded by N. The line through the two values of 1/E returns

  N_est = (C₀″ − C₀′)/[3(1/E″ − 1/E′)] = 3.67 × 10¹⁸ cm⁻³,

where one and two primes mark the first and second reading. That is 0.916 times the N put in. The intercept returns a = 158, against 200 put in. In this example the line underestimates both. To remove that bias, keep these two values as starting points and fit N and p/k with the full g(b).

One restriction follows from how the layer was chosen. The layer matches the x-weighted content of mobile hydrogen and of completely filled traps, and not the plain content. In the steady state it holds mobile hydrogen C₀L/4 per area, while the membrane holds C₀L/2. Use it for an upper bound on the lag at the exit, and return to the full profile when you want the total hydrogen in the iron.